\section*{Oxygen balance of a silicon melt in Czochralski growth}

\section*{Problem}

A silicon crystal is pulled from a melt held in a silica crucible. The crucible dissolves and supplies oxygen. Oxygen leaves through the free surface as SiO vapour and enters the growing crystal. Estimate the oxygen concentration $C$ in the melt, decide which of the three fluxes may be dropped, and find when that choice fails.

Use the following round model parameters, which do not describe a particular furnace. The crucible is a flat-bottomed cylinder of radius $R=25$ cm, filled to depth $H=20$ cm. The crystal has radius $R_x=10$ cm and lengthens at $v=1.5\times10^{-3}$ cm/s. The melt has oxygen diffusivity $D=5\times10^{-4}$ cm$^2$/s and kinematic viscosity $\nu=3\times10^{-3}$ cm$^2$/s, and it streams past wall and surface at $U=2$ cm/s. The solid-to-liquid density ratio is $r=0.9$. Melt in equilibrium with silica holds $C_s=2\times10^{18}$ oxygen atoms per cm$^3$. The crystal takes up the concentration $kC$, with $k=1$, and has $5\times10^{22}$ host atoms per cm$^3$.

\section*{Solution}

\subsection*{1. The balance}

Take the melt to be well mixed outside thin films at its boundaries. The reaction at the silica wall is assumed fast, so the melt touching the wall has concentration $C_s$. The melt at the free surface has concentration $\phi C$, where $\phi=0$ means that the gas removes SiO without resistance. Let $A_c$, $A_s$ and $A_x$ be the areas of wetted crucible, free surface and crystal, and let $h_c$ and $h_s$ be the mass-transfer coefficients of the two films. The crystal volume grown per unit time is $q=A_xv$. Counting oxygen atoms in the melt volume $V$ gives
\begin{equation}
\frac{d(VC)}{dt}=A_ch_c(C_s-C)-A_sh_s(1-\phi)C-kqC .
\label{eq:inventory}
\end{equation}
The mass frozen equals the mass lost by the melt, so
\begin{equation}
\frac{dV}{dt}=-rq .
\label{eq:volume}
\end{equation}
By the product rule, $d(VC)/dt=V\,dC/dt-rqC$. Moving $-rqC$ to the right-hand side of \eqref{eq:inventory} changes its sign:
\begin{equation}
V\frac{dC}{dt}=A_ch_c(C_s-C)-A_sh_s(1-\phi)C-(k-r)qC .
\label{eq:conc}
\end{equation}
The crystal removes oxygen at the rate $kqC$, but it also removes the melt that held oxygen at the rate $rqC$. Only the difference changes the concentration. For $k<r$ growth enriches the melt.

Define the total conductance
\begin{equation}
G=A_ch_c+A_sh_s(1-\phi)+(k-r)q .
\end{equation}
Equation \eqref{eq:conc} then reads
\begin{equation}
V\frac{dC}{dt}=G(C_*-C),\qquad
C_*=\frac{A_ch_c}{G}\,C_s .
\label{eq:steady}
\end{equation}
The concentration relaxes towards $C_*$ in a time $\tau=V/G$, while growth empties the crucible in a time $V/(rq)$. If $rq\ll G$, the melt follows $C_*$ closely while the areas change. Whether this holds depends on the film coefficients.

\subsection*{2. The free-surface film}

With no shear at the surface, take the velocity to be uniform, equal to $U$, across the thin concentration film. Let $x$ run along the stream and $z$ into the melt. Diffusion along $x$ is negligible when the film is much thinner than the path, and the local concentration $c$ obeys
\begin{equation}
U\frac{\partial c}{\partial x}=D\frac{\partial^2c}{\partial z^2},
\qquad c(x,0)=\phi C,\quad c(0,z)=C .
\end{equation}
Try $c=\phi C+(1-\phi)C\,g(\eta)$ with $\eta=z\sqrt{U/(4Dx)}$. Since $\partial\eta/\partial x=-\eta/(2x)$ and $(\partial\eta/\partial z)^2=U/(4Dx)$, the equation becomes $g''=-2\eta g'$. The solution with $g(0)=0$ and $g(\infty)=1$ is $g=\operatorname{erf}\eta$, for which $g'(0)=2/\sqrt\pi$. The flux towards the surface is therefore
\begin{equation}
D\left.\frac{\partial c}{\partial z}\right|_0
=D(1-\phi)C\,\frac{2}{\sqrt\pi}\sqrt{\frac{U}{4Dx}}
=(1-\phi)C\sqrt{\frac{DU}{\pi x}} .
\end{equation}
The average of $x^{-1/2}$ over a path $L_s$ is $2L_s^{-1/2}$, so
\begin{equation}
h_s=2\sqrt{\frac{DU}{\pi L_s}} .
\label{eq:hs}
\end{equation}

\subsection*{3. The wall film}

At the crucible the melt sticks, and the slow layer near the wall hinders transport. Model it by laminar flow along a flat plate. With $\eta=z\sqrt{U/(\nu x)}$, the velocities along and away from the wall are
\begin{equation}
u=Uf'(\eta),\qquad
w=\tfrac12\sqrt{\frac{\nu U}{x}}\,(\eta f'-f),
\end{equation}
with $f(0)=f'(0)=0$ and $f'(\infty)=1$. Write $c=C_s-(C_s-C)\theta(\eta)$, so that $\theta$ rises from 0 at the wall to 1 in the bulk. The two convective terms combine as
\begin{equation}
u\frac{\partial\theta}{\partial x}+w\frac{\partial\theta}{\partial z}
=-\frac{U}{2x}\eta f'\theta'+\frac{U}{2x}(\eta f'-f)\theta'
=-\frac{U}{2x}f\theta' .
\end{equation}
Setting this equal to $D\,\partial^2\theta/\partial z^2=DU\theta''/(\nu x)$ gives
\begin{equation}
\theta''+\frac{\mathrm{Sc}}{2}f\theta'=0,\qquad
\mathrm{Sc}=\frac{\nu}{D}.
\label{eq:theta}
\end{equation}
The momentum equation has the same form with $D$ replaced by $\nu$ and $\theta$ by $f'$, so $f'''+\frac12ff''=0$. Its numerical solution has $f''(0)=0.332$.

Two cases fix the dependence on $\mathrm{Sc}$. At $\mathrm{Sc}=1$, $\theta$ and $f'$ obey the same equation and boundary conditions, hence $\theta'(0)=0.332$. At large $\mathrm{Sc}$ the concentration film lies deep inside the velocity layer, where $f\simeq\frac12f''(0)\eta^2$. Integrating \eqref{eq:theta} once gives
\begin{equation}
\theta'=\theta'(0)\exp\left[-\frac{\mathrm{Sc}\,f''(0)}{12}\eta^3\right].
\end{equation}
The condition $\int_0^\infty\theta'd\eta=1$, with $\int_0^\infty e^{-b\eta^3}d\eta=\Gamma(4/3)\,b^{-1/3}$, then yields
\begin{equation}
\theta'(0)=\frac{1}{\Gamma(4/3)}
\left[\frac{0.332\,\mathrm{Sc}}{12}\right]^{1/3}
\simeq0.339\,\mathrm{Sc}^{1/3}.
\end{equation}
The two coefficients differ by about 2\%, so $\theta'(0)\simeq0.332\,\mathrm{Sc}^{1/3}$ serves between these cases. At the present $\mathrm{Sc}=6$, numerical integration of the flow shows this form to be 1.6\% too low.

The local coefficient is $D\sqrt{U/(\nu x)}\,\theta'(0)$. Averaging over a path $L_c$ again supplies a factor 2:
\begin{equation}
h_c\simeq0.664\,\frac{D}{L_c}
\left(\frac{UL_c}{\nu}\right)^{1/2}
\left(\frac{\nu}{D}\right)^{1/3}.
\label{eq:hc}
\end{equation}

\subsection*{4. Numbers for the two films}

Let the wall stream sweep the bottom and then the side, so $L_c=R+H=45$ cm. Let the surface stream cross the open ring, so $L_s=R-R_x=15$ cm. Each stream is assumed to start with bulk composition. Then
\begin{align}
h_c&=0.664\,\frac{5\times10^{-4}}{45}\sqrt{30000}\;6^{1/3}
=2.32\times10^{-3}\ \text{cm/s},\\
h_s&=2\sqrt{\frac{(5\times10^{-4})(2)}{15\pi}}
=9.21\times10^{-3}\ \text{cm/s}.
\end{align}
The equivalent film thicknesses $D/h$ are 0.22 cm at the wall and 0.054 cm at the surface, both much smaller than the paths. The areas are
\begin{align}
A_c&=\pi R^2+2\pi RH=5105\ \text{cm}^2,\\
A_s&=\pi(R^2-R_x^2)=1649\ \text{cm}^2,
\end{align}
and $A_x=\pi R_x^2=314$ cm$^2$. The quantities to compare are
\begin{equation}
A_ch_c=11.9,\qquad A_sh_s=15.2,\qquad kq=0.471
\qquad(\text{cm}^3/\text{s}).
\end{equation}
The free surface has about a third of the crucible's area, yet its conductance is larger because its film is thinner.

\subsection*{5. The concentration and the negligible flux}

The crystal carries the fraction
\begin{equation}
s=\frac{kq}{kq+A_sh_s(1-\phi)}
\label{eq:share}
\end{equation}
of the oxygen leaving the melt. For $\phi=0$ this is $0.471/(0.471+15.196)=3.0\%$. Crystal incorporation is the negligible flux. Dropping the crystal term from \eqref{eq:steady} leaves dissolution balanced by evaporation:
\begin{equation}
C\simeq\frac{C_s}{1+a},\qquad a=\frac{A_sh_s}{A_ch_c}=1.28 ,
\label{eq:two}
\end{equation}
so that $C\simeq2\times10^{18}/2.28=8.8\times10^{17}$ cm$^{-3}$. With $k=1$ the crystal has the same concentration, about 18 parts per million atomic.

Keeping the crystal term changes $C$ by 0.17\%, because $(k-r)q=0.047$ cm$^3$/s is added to a total of 27 cm$^3$/s. The atom rates show where the crystal's oxygen comes from:
\begin{align}
\text{dissolution}&=11.854\,(C_s-C)=1.334\times10^{19}\ \text{s}^{-1},\\
\text{evaporation}&=15.196\,C=1.330\times10^{19}\ \text{s}^{-1},\\
\text{incorporation}&=0.4712\,C=4.1\times10^{17}\ \text{s}^{-1}.
\end{align}
These rates hold at constant $C$. Outflow then exceeds dissolution by $rqC=3.7\times10^{17}$ atoms per second, the oxygen released from the inventory as the melt shrinks. This equals the fraction $r/k=0.9$ of the crystal's uptake. When $C$ also falls, as it does in Section 6, the inventory releases a further $-V\,dC/dt=G(C-C_*)$. At half depth this is about $6\times10^{16}$ atoms per second, more than $(k-r)qC\simeq3.6\times10^{16}$. With the level falling, evaporation therefore slightly exceeds dissolution, and the inventory releases somewhat more oxygen than the crystal takes up. A small flux into the crystal does not mean a small concentration there: $kC$ is the oxygen content of the product.

\subsection*{6. Is the steady level reached?}

With $V=\pi R^2H$, the relaxation time is $\tau\simeq1.5\times10^3$ s and the emptying time is $9.3\times10^4$ s. An initially oxygen-free melt therefore approaches $C_*$ early in the growth. Afterwards $C_*$ drifts, since $A_c$ and $L_c$ depend on $H$:
\begin{equation}
A_ch_c\propto\frac{R+2H}{\sqrt{R+H}} .
\end{equation}
This falls as $H$ falls, while $A_sh_s$ stays fixed, so the oxygen level drops. Direct integration of \eqref{eq:inventory} and \eqref{eq:volume} gives $7.61\times10^{17}$ cm$^{-3}$ at half depth, against the quasi-steady $7.58\times10^{17}$ cm$^{-3}$. The sign of the difference follows from \eqref{eq:steady}: once the initial transient has died out, $C-C_*=-(V/G)\,dC/dt\simeq-\tau\,dC_*/dt$, which is positive for a falling level. This lag, about 0.3\%, is larger than the roughly 0.2\% effect of the term $(k-r)q$, and both are small.

The term $(k-r)q$ was tested separately by integrating the two inventories with growth ten times faster and the areas held fixed. For $k=0.3$, 1 and 1.3 the final concentration agreed with \eqref{eq:steady} to within 0.1\%.

\section*{A few cases}

Each row changes one parameter of the base case. The third digit of $C$ is kept to show differences within the model, not as a claim of accuracy.

\begin{center}
\begin{tabular}{lcc}
\hline
Case & $C$ ($10^{17}$ cm$^{-3}$) & Crystal share $s$ (\%)\\
\hline
Base case & 8.75 & 3.0\\
$k=0.3$ & 8.86 & 0.9\\
$k=1.3$ & 8.70 & 3.9\\
$U=1$ cm/s & 8.74 & 4.2\\
$U=4$ cm/s & 8.75 & 2.1\\
$\phi=0.72$ & 14.7 & 10\\
\hline
\end{tabular}
\end{center}

\textbf{Uptake ratio.} At $k=0.3$ the crystal takes less oxygen than the vanished melt contained, so $C$ lies above the two-flux value. The shift, about 1\%, is slightly larger than the crystal's share of the outflow. The share and the effect on $C$ are thus different measures: one contains $k$, the other $k-r$. Both are small here.

\textbf{Stirring.} Dividing \eqref{eq:hs} by \eqref{eq:hc} gives
\begin{equation}
\frac{h_s}{h_c}=\frac{2}{0.664\sqrt\pi}
\left(\frac{\nu}{D}\right)^{1/6}\sqrt{\frac{L_c}{L_s}}=3.97 .
\end{equation}
The speed has cancelled. Faster stirring raises supply and loss by the same factor and leaves \eqref{eq:two} unchanged, while $s$ falls roughly as $U^{-1/2}$. This cancellation rests on the laminar film models, in which both coefficients vary as $U^{1/2}$, on using one speed for both streams and on rapid gas removal, $\phi=0$. If the gas resists the removal of SiO, faster stirring helps the supply more than the loss, and for $k\ge r$ the concentration $C$ rises. Crucible rotation or surface-tension forces that change one speed without the other will change $C$.

\textbf{Gas resistance.} Let the gas carry oxygen away at the rate $\kappa\phi C$ per unit area, as for an SiO pressure proportional to the surface concentration and an SiO-free gas supply. With a uniform $\kappa$ the surface concentration starts at $C$ and falls along the stream, by about a third for the $\kappa$ found below. As an approximation, which underestimates the evaporation flux by up to about 5\%, replace it by a single value $\phi C$. Equating the gas flux to the mean flux through the melt film, $h_s(1-\phi)C=\kappa\phi C$, then gives
\begin{equation}
\phi=\frac{h_s}{h_s+\kappa}.
\end{equation}
Rapid removal, $\kappa\gg h_s$, restores $\phi\to0$. Slow removal chokes evaporation. Setting $s=1/10$ in \eqref{eq:share} requires $A_sh_s(1-\phi)=9kq$, hence
\begin{equation}
\phi=1-\frac{9kq}{A_sh_s}=1-\frac{9(0.4712)}{15.196}=0.72 .
\end{equation}
In the single-value approximation the corresponding gas coefficient is $\kappa=h_s(1-\phi)/\phi$, or roughly $0.4\,h_s$. Beyond this point the crystal flux is no longer a small part of the outflow, and an account of where the oxygen goes must keep it. The concentration is less sensitive: for $k=1$ and the starting depth, dropping $(k-r)q$ changes $C$ by at most $0.047/11.9=0.4\%$, even without evaporation. In the limit $\phi\to1$ the crystal is the one remaining exit, and for $k=1$ the steady level at the starting depth lies within half a percent of $C_s$.

\section*{How far to trust the estimate}

The concentration is proportional to $C_s$ and depends directly on $a$. Halving or doubling $a$ moves $C/C_s$ from 0.44 to $1/1.64=0.61$ or $1/3.56=0.28$. Such an error is quite possible. The films were taken as planar and laminar, and the turn at the crucible corner and radial convergence were left out. A silicon melt of this depth with temperature differences of 5 to 30 K has a Grashof number of order $10^9$, so its flow is not laminar. The surface stream was started at speed $U$ with bulk composition. If it is fed by the wall stream, it arrives slow and rich in oxygen: the slowness lowers $h_s$, while part of the dissolved oxygen evaporates before it mixes into the bulk. Each of these effects amounts to tens of percent, and they act on $C$ in opposite directions. $C_s$ also depends on the wall temperature, which was held fixed. The value $9\times10^{17}$ cm$^{-3}$ is therefore an order-of-magnitude result, and its leading figure is not assured.

The ordering of the fluxes is firmer. With the other parameters fixed, the evaporation conductance would have to fall by a factor $15.196/(9\times0.4712)=3.6$ before the crystal carried a tenth of the outflow. The numerical output gives the values behind the table and the checks.

\section*{Computed results}
\begin{verbatim}
Crucible radius, crystal radius, depth: 25, 10, 20 cm
Oxygen diffusivity D: 5.0e-04 cm^2/s
Kinematic viscosity nu: 3.0e-03 cm^2/s
Stream speed U: 2 cm/s; growth speed v: 1.50e-03 cm/s
Density ratio r: 0.9; uptake ratio k: 1 (dimensionless)
Saturation concentration Cs: 2.00e+18 cm^-3
Crystal host-atom density: 5.00e+22 cm^-3
Wetted area Ac: 5105 cm^2; free surface As: 1649 cm^2
Crystal cross-section: 314.2 cm^2
Crystal volume rate q: 0.4712 cm^3/s
Stream lengths, wall and surface: 45, 15 cm
Schmidt number: 6.00; wall Reynolds number: 30000
Surface film number, numerical: 1.1284
Surface film number, formula: 1.1284
Wall film number, numerical: 1.2265
Wall film number, formula: 1.2066
Wall formula error: -1.63 %
Transfer coefficient hc: 0.00232 cm/s; hs: 0.00921 cm/s
Film thickness D/hc: 0.2153 cm; D/hs: 0.0543 cm
Conductance Ac*hc: 11.854 cm^3/s
Conductance As*hs: 15.196 cm^3/s
Net crystal term (k-r)*q: 0.0471 cm^3/s
Ratio hs/hc: 3.968; ratio a: 1.282 (dimensionless)
Two-flux estimate of C: 8.7647e+17 cm^-3
Full quasi-steady C: 8.7495e+17 cm^-3; C/Cs: 0.4375
Two-flux error in C: 0.174 %
Crystal oxygen: 8.7495e+17 cm^-3
Crystal oxygen, converted: 17.50 ppma
Dissolution rate: 1.3337e+19 atoms/s
Evaporation rate: 1.3295e+19 atoms/s
Crystal incorporation rate: 4.1231e+17 atoms/s
Supply from shrinking melt: 3.7108e+17 atoms/s
Crystal share of outflow: 3.01 %
k=0.3: C=8.8573e+17 cm^-3, crystal share=0.92 %
k=1.3: C=8.7041e+17 cm^-3, crystal share=3.88 %
U=1 cm/s: C=8.7432e+17 cm^-3, crystal share=4.20 %
U=4 cm/s: C=8.7539e+17 cm^-3, crystal share=2.15 %
Surface/bulk ratio phi for 10 % crystal share: 0.721
C at that phi: 1.4687e+18 cm^-3
Crystal share at that phi, numerical film: 10.00 %
Relaxation time tau: 1452 s
Melt emptying time: 92593 s
Integrated C/steady C after tau: 0.6339
Depth 15.0 cm: integrated C=8.2497e+17 cm^-3
Depth 15.0 cm: quasi-steady C=8.2212e+17 cm^-3
Depth 10.0 cm: integrated C=7.6062e+17 cm^-3
Depth 10.0 cm: quasi-steady C=7.5814e+17 cm^-3
Crystal share of outflow over half-melt run: 3.01 %
\end{verbatim}
